\section*{Model and conventions}

A process gas of chain molecules is in equilibrium with a semiconductor surface whose adsorption sites form parallel rows. This is a model system. Each molecule lies along one row and covers $r$ successive sites; it is called an $r$-mer. The premises are as follows.

\begin{itemize}
\item A site holds at most one segment. Apart from this exclusion, adsorbed molecules do not interact, within a row or between rows.
\item All sets of $r$ successive sites (``windows'') bind equally well.
\item The gas is ideal, with pressure $P$ and temperature $T$.
\item A row has $M$ sites and two open ends, and $M\to\infty$ at the end of each derivation.
\end{itemize}

With $N$ molecules on the row, the number per site and the coverage are
\begin{equation}
n=\frac{N}{M},\qquad \theta=\frac{rN}{M}=rn,\qquad 0<\theta<1 .
\end{equation}
Since the rows are independent and alike, one row gives the coverage of the surface.

Let $q$ be the partition function of one molecule adsorbed on a given window. It includes the binding energy, the vibrations and any distinct end-for-end orientations. Let $q_g$ be the internal partition function of a gas molecule, with the same zero of energy. For an ideal gas of molecules of mass $m$,
\begin{equation}
e^{\mu/kT}=\frac{P\Lambda^3}{kT\,q_g},\qquad \Lambda=\frac{h}{\sqrt{2\pi mkT}} .
\end{equation}
At equilibrium the adsorbate has the same $\mu$. Define the activity
\begin{equation}
z=q\,e^{\mu/kT}=KP,\qquad K=\frac{q\,\Lambda^3}{kT\,q_g}. \label{act}
\end{equation}
$K$ depends on $T$ and not on coverage. It refers to one window. In a long row there is one window per site, up to an end correction that vanishes as $M\to\infty$.

The two results to be derived are the isotherm of the model,
\begin{equation}
KP=\frac{\theta}{r}\,\frac{\left[1-(r-1)\theta/r\right]^{r-1}}{(1-\theta)^r}, \label{iso}
\end{equation}
and the Flory--Huggins or Nitta form without lateral interaction,
\begin{equation}
KP=\frac{\theta}{r(1-\theta)^r}, \label{fh}
\end{equation}
which follows when the correlation between the occupancies of neighbouring sites is dropped. If the constant is defined as $K'=rK$, the second form reads $K'P=\theta/(1-\theta)^r$.

\section*{Derivation 1: counting at fixed $N$}

\textbf{Step 1: the count.} Take an arrangement of $N$ molecules and shrink each molecule to a single token. The $M-rN$ empty sites stay as they are. The result is a sequence of
\begin{equation}
L=N+(M-rN)=M-(r-1)N
\end{equation}
tokens, of which $N$ are molecules. Expanding the molecule tokens again restores the arrangement, so the map is one to one. The number of arrangements is therefore
\begin{equation}
\Omega_N=\binom{M-(r-1)N}{N}=\frac{L!}{N!\,(M-rN)!}. \label{count}
\end{equation}

\textbf{Step 2: the chemical potential.} Every arrangement has weight $q^N$, so the canonical partition function is $Q_N=\Omega_Nq^N$. The free energy is $F_N=-kT\ln Q_N$, and $\mu$ is the cost of one more molecule, $\mu=F_{N+1}-F_N$. Hence
\begin{equation}
z=q\,e^{\mu/kT}=q\,\frac{Q_N}{Q_{N+1}}=\frac{\Omega_N}{\Omega_{N+1}}. \label{ratio}
\end{equation}

\textbf{Step 3: the ratio.} Adding a molecule lowers $L$ by $r-1$ and lowers the number of empty sites by $r$. The factorials cancel except for short products:
\begin{equation}
\frac{\Omega_{N+1}}{\Omega_N}
=\frac{\prod_{j=0}^{r-1}(M-rN-j)}{(N+1)\prod_{j=0}^{r-2}(L-j)} . \label{finite}
\end{equation}
For $r=1$ the product in the denominator is empty and equals 1.

\textbf{Step 4: the limit.} Let $M\to\infty$ at fixed $n$. The numerator has $r$ factors, each tending to $M(1-\theta)$ in ratio. The denominator has one factor tending to $Mn$ and $r-1$ factors tending to $M[1-(r-1)n]$. The powers of $M$ cancel:
\begin{equation}
\frac{\Omega_{N+1}}{\Omega_N}\to\frac{(1-\theta)^r}{n\,[1-(r-1)n]^{r-1}} .
\end{equation}
Inverting this, with $n=\theta/r$ and $z=KP$, gives (\ref{iso}). Stirling's formula was not needed.

\textbf{Step 5: dropping the correlation.} Let $\overline W_N$ be the number of completely empty windows, averaged over the $\Omega_N$ arrangements. Count in two ways the arrangements of $N+1$ molecules in which one molecule is marked. Choosing the arrangement first gives $(N+1)\Omega_{N+1}$. Removing the marked molecule leaves $N$ molecules and a chosen empty window, which gives $\Omega_N\overline W_N$. Thus
\begin{equation}
(N+1)\,\Omega_{N+1}=\Omega_N\,\overline W_N,\qquad z=\frac{N+1}{\overline W_N}. \label{window}
\end{equation}
There are $M-r+1$ windows. Now treat the $r$ sites of a window as independently empty, each with probability $1-rN/M$:
\begin{equation}
\overline W_N\;\to\;(M-r+1)\left(1-\frac{rN}{M}\right)^r .
\end{equation}
Then $z\to n/(1-\theta)^r$ as $M\to\infty$, which is (\ref{fh}).

\section*{Derivation 2: recursion at fixed activity}

This route does not use the count (\ref{count}). The number of molecules fluctuates, and the activity $z$ is fixed by the gas through (\ref{act}).

\textbf{Step 1: the recursion.} Let $\Xi_M$ be the sum over all arrangements on $M$ sites, with weight $z$ for each molecule. The last site is either empty or the end of a molecule. In the first case $M-1$ sites remain free to be filled, in the second $M-r$. So for $M\ge1$
\begin{equation}
\Xi_M=\Xi_{M-1}+z\,\Xi_{M-r},\qquad \Xi_0=1,\quad \Xi_{M<0}=0 . \label{rec}
\end{equation}
Multiply by $s^M$ and sum over $M$. The generating function is
\begin{equation}
G(s)=\sum_{M\ge0}\Xi_Ms^M=\frac{1}{1-s-zs^r} . \label{gen}
\end{equation}

\textbf{Step 2: the dominant root.} The poles of $G$ lie at $s=1/\lambda$, where
\begin{equation}
\lambda^r=\lambda^{r-1}+z . \label{root}
\end{equation}
For $0<\lambda\le1$ the quantity $\lambda^{r-1}(\lambda-1)$ is not positive. For $\lambda>1$ it increases from 0 without bound. Hence there is one positive root $x$, with $x>1$ and
\begin{equation}
z=x^{r-1}(x-1). \label{zx}
\end{equation}
Any root obeys $|\lambda|^r\le|\lambda|^{r-1}+z$ by the triangle inequality, so $|\lambda|\le x$. Equality requires $\lambda^{r-1}$ to be positive. Then $\lambda^r$ is positive by (\ref{root}), and so is their quotient $\lambda$, which means $\lambda=x$. All other roots are therefore smaller in modulus.

\textbf{Step 3: the amplitude.} Near $s=1/x$ the denominator of $G$ has slope $-(1+rzx^{1-r})=-[1+r(x-1)]$. This is not zero, so the pole is simple. Expanding its contribution in powers of $s$ gives
\begin{equation}
\Xi_M\simeq c\,x^M,\qquad c=\frac{x}{1+r(x-1)}, \label{amp}
\end{equation}
where the ratio of the two sides tends to 1 as $M\to\infty$.

\textbf{Step 4: empty sites.} Suppose $k$ successive sites are empty, with $A$ sites to their left and $B$ to their right, $A+B+k=M$. The two sides can be filled independently. Far from both ends the probability of this event is
\begin{equation}
p_k=\frac{\Xi_A\,\Xi_B}{\Xi_M}\to c\,x^{-k}. \label{pk}
\end{equation}
The end regions contribute a vanishing fraction of the sites, so $p_1=1-\theta$:
\begin{equation}
1-\theta=\frac{c}{x}=\frac{1}{1+r(x-1)} .
\end{equation}
Solving for $x$,
\begin{equation}
x-1=\frac{\theta}{r(1-\theta)},\qquad
x=\frac{1-(r-1)\theta/r}{1-\theta}. \label{xth}
\end{equation}
Inserting both expressions in (\ref{zx}) gives
\begin{equation}
z=\left[\frac{1-(r-1)\theta/r}{1-\theta}\right]^{r-1}\frac{\theta}{r(1-\theta)},
\end{equation}
which is (\ref{iso}).

\textbf{Step 5: dropping the correlation.} The probability that a molecule occupies a given window is $n$. Its weight is $z$ times that of the same surroundings with the window empty. Therefore
\begin{equation}
n=z\,p_r . \label{bal}
\end{equation}
From (\ref{pk}), given that a site is empty, its right-hand neighbour is empty with probability
\begin{equation}
\frac{p_2}{p_1}=\frac1x=\frac{1-\theta}{1-(r-1)\theta/r}. \label{cond}
\end{equation}
For $r\ge2$ this exceeds $1-\theta$: adjacent sites are positively correlated in being empty. Each further site of the window brings the same factor $1/x$, so $p_r=(1-\theta)x^{-(r-1)}$. If the conditional probability $1/x$ is replaced by the unconditional $1-\theta$, then $p_r$ becomes $(1-\theta)^r$, and (\ref{bal}) becomes (\ref{fh}).

\section*{What each route assumes}

\textbf{Both routes} use the premises of the first section. Equal windows and the absence of interactions give every arrangement of $N$ molecules the same weight. The ideal gas enters through $z=KP$ alone. For a non-ideal gas, $z=q\,e^{\mu/kT}$ still holds, and the right-hand sides of (\ref{iso}) and (\ref{fh}) then equal $z$.

\textbf{Derivation 1} fixes $N$. It assumes that $\mu$ is the free-energy difference for one added molecule, and it takes $M\to\infty$ at fixed $\theta$ between 0 and 1. The geometry enters through the token map, which needs molecules in a definite order along a line.

\textbf{Derivation 2} fixes $\mu$. It assumes that the row exchanges molecules with the gas, and it takes $M\to\infty$ at fixed $z>0$. The geometry enters through the recursion: an empty site cuts the row into two parts that do not influence each other. The coverage is read off from sites far from both ends.

\textbf{The form (\ref{fh})} needs one more assumption in either route, namely that the sites of a window are empty independently. Derivation 1 applies it to the mean number of free windows, derivation 2 to the chain of conditional probabilities. For $r=1$ a window is a single site, nothing is dropped, and both isotherms reduce to the Langmuir form $KP=\theta/(1-\theta)$.

\section*{Checks and consequences}

\textbf{A short row.} For $M=12$ and an assumed chain length $r=4$ the count (\ref{count}) gives 1, 9, 15 and 1 arrangements for $N=0,1,2,3$. The coefficient of $s^{12}$ in (\ref{gen}) is a polynomial in $z$ with these same coefficients.

\textbf{Dimers.} For $r=2$ equation (\ref{root}) is quadratic, and
\begin{equation}
\theta=1-\frac{1}{\sqrt{1+4KP}} .
\end{equation}
The uncorrelated form gives instead
\begin{equation}
\theta=1-\frac{\sqrt{1+8KP}-1}{4KP}.
\end{equation}

\textbf{Low coverage.} Expanding in $n$,
\begin{equation}
KP=n\left[1+(2r-1)n+\dots\right],\qquad
KP=n\left[1+r^2n+\dots\right]
\end{equation}
for (\ref{iso}) and (\ref{fh}) respectively. One adsorbed molecule blocks $2r-1$ starting positions for another. The uncorrelated form replaces this number by $r^2$, the number of pairs of segments: it counts each possible overlap of two segments separately, although one displacement can produce several overlaps.

\textbf{Comparison at equal coverage.} The pressure from (\ref{iso}) is that from (\ref{fh}) times
\begin{equation}
\left[1-(r-1)\theta/r\right]^{r-1}, \label{factor}
\end{equation}
which is below 1 for $r\ge2$. Both isotherms rise with $\theta$. At equal pressure, therefore, (\ref{iso}) gives the higher coverage.

\textbf{Near saturation.} As $\theta\to1$ the two forms give
\begin{equation}
1-\theta\simeq\frac{1}{r\,(KP)^{1/r}},\qquad
1-\theta\simeq\frac{1}{(rKP)^{1/r}} .
\end{equation}
The uncorrelated form leaves more sites empty, by the factor $r^{1-1/r}$. For the assumed $r=4$ this is 2.83.

\textbf{Heat of adsorption.} Both isotherms have the form $P=f(\theta)/K(T)$. The isosteric heat per molecule is
\begin{equation}
kT^2\left(\frac{\partial\ln P}{\partial T}\right)_\theta=-kT^2\,\frac{d\ln K}{dT},
\end{equation}
the same for both and independent of coverage. The dropped correlation changes the entropy of arrangement and leaves this heat alone.

\textbf{Spreading force.} Let $b$ be the site spacing and $\varphi$ the force with which the adsorbate pushes against the ends of its row. Then $\varphi b/kT=\lim(\ln\Xi_M)/M=\ln x$, or
\begin{equation}
\frac{\varphi b}{kT}=-\ln(1-\theta)+\ln\left[1-\frac{(r-1)\theta}{r}\right]. \label{force}
\end{equation}
For the uncorrelated form, integrate the Gibbs relation $d(\varphi b/kT)=n\,d\ln z$ at fixed $T$ from $n=0$:
\begin{equation}
\frac{\varphi b}{kT}=-\ln(1-\theta)-\frac{(r-1)\theta}{r}. \label{forcefh}
\end{equation}
Since $\ln(1-u)<-u$ for $0<u<1$, the force at equal coverage is lower in (\ref{force}) when $r\ge2$. At equal pressure the order is reversed, because the integrand $n$ is then larger for (\ref{iso}) at every $z$.

\section*{Numbers for a model tetramer}

Take an assumed chain length $r=4$ and an assumed constant $K=$ 0.002 Pa$^{-1}$ at the given temperature $T=$ 300 K. For a given pressure, solve (\ref{zx}) for $x$ and obtain $\theta$ from (\ref{xth}). For the uncorrelated form, solve $\theta=rKP(1-\theta)^r$.

\begin{center}
\begin{tabular}{cccc}
$P$ (Pa) & $KP$ & $\theta$ from (\ref{iso}) & $\theta$ from (\ref{fh})\\
\hline
100 & 0.200 & 0.353 & 0.251\\
1000 & 2.00 & 0.685 & 0.500\\
10000 & 20.0 & 0.850 & 0.695
\end{tabular}
\end{center}

With an assumed site spacing $b=$ 0.4 nm, the spreading force at 1000 Pa is 28.1 meV/nm from (\ref{force}) and 20.6 meV/nm from (\ref{forcefh}), each taken at its own coverage.

The choice of isotherm also affects a fitted constant. Suppose the model row is half covered at a known pressure. Reading $K$ from (\ref{fh}) instead of (\ref{iso}) multiplies it by the inverse of (\ref{factor}), which is 4.10 for $\theta=1/2$ and $r=4$. The error is a factor independent of the pressure at which half coverage occurs.